# Image-charge reduction of a molecular transport gap near a metal: test program

```python
# Result under test: a point ion at distance z from the image plane of a perfect
# metal is stabilized by P = e^2/(16 pi eps0 z). The ionization energy I falls by P,
# the electron affinity A rises by P, and the transport gap I - A falls by 2P.
# Symbols: COULOMB = e^2/(4 pi eps0) in eV nm; lengths in nm; charges in units of e.
# Tests: surface charge solved on a grounded disc, without images, and exact
# diagonalization of a six-site interacting-electron ring that takes the image
# interaction as given.
from itertools import combinations
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize_scalar
from scipy.special import ellipkm1

COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9
z0 = 0.3


def point_shift(z):
    return COULOMB / (4 * z)


def image_energy(positions, charges):
    """Image energy of a set of fixed charges above a metal plane at height 0."""
    mirrored = positions * np.array([1.0, 1.0, -1.0])
    dist = np.linalg.norm(positions[:, None, :] - mirrored[None, :, :], axis=2)
    return -0.5 * COULOMB * charges @ (1 / dist) @ charges


P = point_shift(z0)
gap_drop = 2 * P

# --- Grounded disc: find the surface charge that makes the potential vanish ---
disc_radius = 100 * z0


def disc_solution(n_rings):
    edges = z0 * np.sinh(np.linspace(0, np.arcsinh(disc_radius / z0), n_rings + 1))
    inner, outer = edges[:-1], edges[1:]
    middle = (inner + outer) / 2
    x, w = np.polynomial.legendre.leggauss(10)
    quarter = (outer - inner)[:, None] / 4
    # each annulus is split at its middle, where the kernel has a log singularity
    nodes = np.hstack([(inner + middle)[:, None] / 2 + quarter * x,
                       (middle + outer)[:, None] / 2 + quarter * x])
    weights = np.hstack([quarter * w, quarter * w])
    r = middle[:, None, None]
    s = nodes[None, :, :]
    kernel = 4 * s * ellipkm1(((r - s) / (r + s)) ** 2) / (r + s)
    matrix = np.sum(kernel * weights[None, :, :], axis=2)

    def potential_and_force(z):
        sigma = np.linalg.solve(matrix, -1 / np.sqrt(middle**2 + z**2))
        far, near = np.sqrt(outer**2 + z**2), np.sqrt(inner**2 + z**2)
        potential = COULOMB * 2 * np.pi * np.sum(sigma * (far - near))
        force = -COULOMB * 2 * np.pi * z * np.sum(sigma * (1 / far - 1 / near))
        return potential, force

    return potential_and_force


coarse = disc_solution(100)
fine = disc_solution(200)
potential_coarse = coarse(z0)[0]
potential_fine, force_fine = fine(z0)
mesh_shift = potential_fine - potential_coarse
# discretization and finite disc size limit the agreement to below one percent
assert abs(potential_fine + COULOMB / (2 * z0)) < 0.01 * COULOMB / (2 * z0)
assert abs(mesh_shift) < 0.02

# Work from far to near with z = z0/u; the force is never taken from an image.
z_far = 10 * z0
x, w = np.polynomial.legendre.leggauss(8)
u_low = z0 / z_far
u_nodes = (1 + u_low) / 2 + (1 - u_low) / 2 * x
u_weights = (1 - u_low) / 2 * w
work_energy = sum(wt * fine(z0 / u)[1] * z0 / u**2
                  for u, wt in zip(u_nodes, u_weights))
work_formula = -(point_shift(z0) - point_shift(z_far))
assert abs(work_energy - work_formula) < 0.01 * abs(work_formula)

# --- Exact six-site ring with and without the metal ---
n_sites = 6
ring_radius = 0.14
hop_near, hop_second, onsite_U = 2.4, 0.3, 11.0
angles = 2 * np.pi * np.arange(n_sites) / n_sites
ring = np.column_stack([ring_radius * np.cos(angles),
                        ring_radius * np.sin(angles), np.full(n_sites, z0)])
site_dist = np.linalg.norm(ring[:, None] - ring[None, :], axis=2)
direct = onsite_U / np.sqrt(1 + (onsite_U * site_dist / COULOMB) ** 2)
image = -COULOMB / np.sqrt(site_dist**2 + 4 * z0**2)
hopping = np.zeros((n_sites, n_sites))
for i in range(n_sites):
    for step, amplitude in ((1, hop_near), (2, hop_second)):
        j = (i + step) % n_sites
        hopping[i, j] = hopping[j, i] = -amplitude


def one_spin(n_electrons):
    configs = list(combinations(range(n_sites), n_electrons))
    index = {c: k for k, c in enumerate(configs)}
    kinetic = np.zeros((len(configs), len(configs)))
    occupation = np.zeros((len(configs), n_sites))
    for col, c in enumerate(configs):
        occupation[col, list(c)] = 1
        for j in c:
            for i in set(range(n_sites)) - set(c):
                new = tuple(sorted((set(c) - {j}) | {i}))
                crossed = sum(min(i, j) < m < max(i, j) for m in c)
                kinetic[index[new], col] += hopping[i, j] * (-1) ** crossed
    return kinetic, occupation


def ring_energies(n_up, n_down, interaction):
    k_up, occ_up = one_spin(n_up)
    k_down, occ_down = one_spin(n_down)
    h = np.kron(k_up, np.eye(len(k_down))) + np.kron(np.eye(len(k_up)), k_down)
    q = 1 - (occ_up[:, None, :] + occ_down[None, :, :]).reshape(-1, n_sites)
    h += np.diag(0.5 * np.einsum('ai,ij,aj->a', q, interaction, q))
    return np.linalg.eigvalsh(h)


def ring_results(interaction):
    neutral = ring_energies(3, 3, interaction)
    cation = ring_energies(2, 3, interaction)[0]
    anion = ring_energies(4, 3, interaction)[0]
    return cation - neutral[0], neutral[0] - anion, neutral[1] - neutral[0]


I_gas, A_gas, excite_gas = ring_results(direct)
I_metal, A_metal, excite_metal = ring_results(direct + image)
ring_gap_gas, ring_gap_metal = I_gas - A_gas, I_metal - A_metal
ring_drop = ring_gap_gas - ring_gap_metal
P_ring = -image_energy(ring, np.full(n_sites, 1 / n_sites))
# charge fluctuations, absent from a fixed ring of charge, allow 0.08 eV
assert abs((I_metal - I_gas) + P_ring) < 0.08
assert abs((A_metal - A_gas) - P_ring) < 0.08
assert abs(ring_drop - gap_drop) < 0.10 * gap_drop
assert abs(excite_metal - excite_gas) < 0.10

# --- Worked estimate, rough inputs for a small aromatic molecule above gold ---
I_input, A_input, work_function = 9.0, -1.0, 5.0
homo_gas, lumo_gas = -I_input, -A_input
homo, lumo = homo_gas + P, lumo_gas - P
assert homo < -work_function < lumo
assert abs(P - 1.2) < 0.01 and abs(gap_drop - 2.4) < 0.01

# --- Effects left out of the point-charge estimate ---
lobe_height = 0.07
lobes = np.vstack([ring + [0, 0, lobe_height], ring - [0, 0, lobe_height]])
P_lobes = -image_energy(lobes, np.full(2 * n_sites, 1 / (2 * n_sites)))

polarizability = 0.007  # vertical polarizability volume, nm^3, rough
field = COULOMB / (2 * z0) ** 2  # V/nm
P_polar = 0.5 * field**2 / COULOMB / (1 / polarizability - 2 / (2 * z0) ** 3)
separation = 1e-3


def ion_with_dipole(dipole):
    heights = [z0, z0 + separation / 2, z0 - separation / 2]
    positions = np.array([[0.0, 0.0, h] for h in heights])
    charges = np.array([1.0, dipole / separation, -dipole / separation])
    internal = COULOMB * dipole**2 / (2 * polarizability)
    return image_energy(positions, charges) + internal


relaxed = minimize_scalar(ion_with_dipole, bracket=(-0.05, 0.0))
assert abs((-relaxed.fun - P) - P_polar) < 1e-4
refined_drop = 2 * (P_lobes + P_polar)

level_width, plasmon_energy, temperature = 0.3, 5.0, 300.0
hbar_eV_fs = const.hbar / const.e * 1e15
kT = const.k * temperature / const.e
nearest_level = min(-work_function - homo, lumo + work_function)
assert nearest_level > 10 * kT

print(f"e^2/(4 pi eps0): {COULOMB:.4f} eV nm")
print(f"distance from image plane: {z0:.2f} nm")
print(f"one quarter of e^2/(4 pi eps0): {COULOMB/4:.4f} eV nm")
print(f"shift of each level P: {P:.3f} eV")
print(f"gap reduction 2P: {gap_drop:.3f} eV = {gap_drop*const.e*1e19:.3f}e-19 J")
print(f"induced potential at ion, image formula: {-COULOMB/(2*z0):.4f} V")
print(f"induced potential at ion, disc solution: {potential_fine:.4f} V")
print(f"disc radius: {disc_radius:.0f} nm")
print(f"change from 100 to 200 rings: {mesh_shift:.5f} V")
print(f"start of work path: {z_far:.1f} nm")
print(f"work energy from disc force: {work_energy:.4f} eV")
print(f"same energy difference from formula: {work_formula:.4f} eV")
print(f"input ionization energy (rough): {I_input:.1f} eV")
print(f"input electron affinity (rough): {A_input:.1f} eV")
print(f"input work function (rough): {work_function:.1f} eV")
print(f"HOMO, gas and near metal: {homo_gas:.2f}, {homo:.2f} eV")
print(f"LUMO, gas and near metal: {lumo_gas:.2f}, {lumo:.2f} eV")
print(f"gap, gas and near metal: {lumo_gas-homo_gas:.2f}, {lumo-homo:.2f} eV")
print(f"ring model radius: {ring_radius:.2f} nm")
print(f"ring model hoppings: {hop_near:.1f}, {hop_second:.1f} eV")
print(f"ring model on-site repulsion: {onsite_U:.1f} eV")
print(f"ring model gap, gas: {ring_gap_gas:.3f} eV")
print(f"ring model gap, near metal: {ring_gap_metal:.3f} eV")
print(f"ring model change of I: {I_metal-I_gas:.3f} eV")
print(f"ring model change of A: {A_metal-A_gas:.3f} eV")
print(f"ring model gap reduction: {ring_drop:.3f} eV")
print(f"ring model lowest neutral excitation (triplet), gas: {excite_gas:.3f} eV")
print(f"ring model lowest neutral excitation (triplet), change: {excite_metal-excite_gas:.3f} eV")
print(f"gap reduction, charge spread on flat ring: {2*P_ring:.3f} eV")
print(f"lobe height above and below ring (rough): {lobe_height:.2f} nm")
print(f"gap reduction, ring with two lobes: {2*P_lobes:.3f} eV")
print(f"image field at ion: {field*10:.1f} MV/cm")
print(f"vertical polarizability volume (rough): {polarizability:.3f} nm^3")
print(f"extra gap reduction from ion polarization: {2*P_polar:.3f} eV")
print(f"gap reduction, ring with two lobes plus polarization: {refined_drop:.3f} eV")
for distance in (0.20, 0.25, 0.35):
    print(f"gap reduction at {distance:.2f} nm: {2*point_shift(distance):.2f} eV")
print(f"level width (rough): {level_width:.1f} eV")
print(f"electron residence time: {hbar_eV_fs/level_width:.2f} fs")
print(f"metal plasmon energy (rough, lower for gold): {plasmon_energy:.1f} eV")
print(f"metal response time: {hbar_eV_fs/plasmon_energy:.2f} fs")
print(f"thermal energy at {temperature:.0f} K: {kT:.4f} eV")
print(f"Fermi level to nearer molecular level: {nearest_level:.2f} eV")
print("all tests passed")
```

Printed output:

```
e^2/(4 pi eps0): 1.4400 eV nm
distance from image plane: 0.30 nm
one quarter of e^2/(4 pi eps0): 0.3600 eV nm
shift of each level P: 1.200 eV
gap reduction 2P: 2.400 eV = 3.845e-19 J
induced potential at ion, image formula: -2.3999 V
induced potential at ion, disc solution: -2.4000 V
disc radius: 30 nm
change from 100 to 200 rings: 0.00007 V
start of work path: 3.0 nm
work energy from disc force: -1.0801 eV
same energy difference from formula: -1.0800 eV
input ionization energy (rough): 9.0 eV
input electron affinity (rough): -1.0 eV
input work function (rough): 5.0 eV
HOMO, gas and near metal: -9.00, -7.80 eV
LUMO, gas and near metal: 1.00, -0.20 eV
gap, gas and near metal: 10.00, 7.60 eV
ring model radius: 0.14 nm
ring model hoppings: 2.4, 0.3 eV
ring model on-site repulsion: 11.0 eV
ring model gap, gas: 11.363 eV
ring model gap, near metal: 9.079 eV
ring model change of I: -1.143 eV
ring model change of A: 1.141 eV
ring model gap reduction: 2.284 eV
ring model lowest neutral excitation (triplet), gas: 3.593 eV
ring model lowest neutral excitation (triplet), change: 0.023 eV
gap reduction, charge spread on flat ring: 2.283 eV
lobe height above and below ring (rough): 0.07 nm
gap reduction, ring with two lobes: 2.334 eV
image field at ion: 40.0 MV/cm
vertical polarizability volume (rough): 0.007 nm^3
extra gap reduction from ion polarization: 0.083 eV
gap reduction, ring with two lobes plus polarization: 2.417 eV
gap reduction at 0.20 nm: 3.60 eV
gap reduction at 0.25 nm: 2.88 eV
gap reduction at 0.35 nm: 2.06 eV
level width (rough): 0.3 eV
electron residence time: 2.19 fs
metal plasmon energy (rough, lower for gold): 5.0 eV
metal response time: 0.13 fs
thermal energy at 300 K: 0.0259 eV
Fermi level to nearer molecular level: 2.80 eV
all tests passed
```
